# Lattice sums, Bloch orthonormality and parallel momentum in photoemission

**Lecturer:** We want three results: a lattice sum, the orthonormality of Bloch states, and the selection rule that fixes the parallel momentum of a photoelectron leaving a (111) surface. Let me lay down the premises first.

The lattice vectors are $\mathbf R=\sum_j n_j\mathbf a_j$ with integers $n_j$ and $j=1,\dots,d$. For a bulk crystal $d=3$; for a film with two surfaces $d=2$, because the film repeats along its plane and not along its normal $z$. The reciprocal basis lies in the span of the $\mathbf a_j$ and obeys $\mathbf g_i\cdot\mathbf a_j=2\pi\delta_{ij}$. Reciprocal lattice vectors are $\mathbf G=\sum_j l_j\mathbf g_j$ with integers $l_j$, so $e^{i\mathbf G\cdot\mathbf R}=1$.

The electron has the Hamiltonian

$$H=\frac{\mathbf p^2}{2m}+U(\mathbf r),\qquad U(\mathbf r+\mathbf R)=U(\mathbf r),\qquad \mathbf p=-i\hbar\nabla,$$

with real $U$. All functions repeat after $N_j$ cells along $\mathbf a_j$, which is the Born–von Kármán condition, and $N=\prod_jN_j$.

**Student:** In the film, what is a "cell"? Nothing repeats along $z$.

**Lecturer:** The cell $C$ is then a column: a surface cell in the plane, extended over all $z$. In the bulk, $C$ is an ordinary primitive cell. In both cases the $N$ copies of $C$ shifted by $\mathbf R$, with $0\le n_j<N_j$, fill the whole region $B$ once.

## Which wavevectors are allowed

**Lecturer:** Bloch's theorem lets us choose eigenfunctions of $H$ that satisfy $\psi(\mathbf r+\mathbf R)=e^{i\mathbf k\cdot\mathbf R}\psi(\mathbf r)$, with $\mathbf k$ in the span of the $\mathbf g_j$. Going $N_j$ cells along $\mathbf a_j$ must return the same value, so $N_j\,\mathbf k\cdot\mathbf a_j=2\pi m_j$ with integer $m_j$. Hence

$$\mathbf k=\sum_j\frac{m_j}{N_j}\,\mathbf g_j .$$

I call these vectors the grid. Sums and differences of grid vectors are again on the grid, and so is every $\mathbf G$.

**Student:** But $\mathbf k$ and $\mathbf k+\mathbf G$ give the same phase factors.

**Lecturer:** They do, since $e^{i\mathbf G\cdot\mathbf R}=1$. So we keep one representative from each set of grid vectors that differ by reciprocal lattice vectors. "One zone" means such a choice. Taking $0\le m_j<N_j$ is one example and shows that a zone holds $N$ vectors.

## The lattice sum

**Lecturer:** Let $\mathbf q=\sum_j(m_j/N_j)\mathbf g_j$ be a grid vector. Then $\mathbf q\cdot\mathbf R=2\pi\sum_j m_jn_j/N_j$, and the sum over cells factorises:

$$\sum_{\mathbf R}e^{i\mathbf q\cdot\mathbf R}=\prod_{j=1}^{d}S_j,\qquad S_j=\sum_{n=0}^{N_j-1}\omega_j^{\,n},\qquad \omega_j=e^{2\pi i m_j/N_j}.$$

If $m_j$ is a multiple of $N_j$, then $\omega_j=1$ and $S_j=N_j$. Otherwise $\omega_j\ne1$, and the geometric series gives

$$S_j=\frac{\omega_j^{N_j}-1}{\omega_j-1}=0,$$

because $\omega_j^{N_j}=e^{2\pi i m_j}=1$. The product therefore survives when every $m_j/N_j$ is an integer, which is the statement that $\mathbf q$ is some $\mathbf G$. In that case it equals $N$:

$$\boxed{\sum_{\mathbf R}e^{i\mathbf q\cdot\mathbf R}=N\sum_{\mathbf G}\delta_{\mathbf q,\mathbf G}}\qquad(\mathbf q\text{ on the grid}).$$

**Student:** The right side has infinitely many terms. Why isn't it infinite?

**Lecturer:** The deltas are Kronecker deltas, and a given $\mathbf q$ can equal at most one $\mathbf G$. So the sum over $\mathbf G$ is either 1 or 0.

**Student:** And do I really need $\mathbf q$ on the grid? It looks like fine print.

**Lecturer:** Try one dimension with four cells and $q=g/8$, halfway between the grid points $0$ and $g/4$. Then $\omega=e^{i\pi/4}$, the numerator is $\omega^4-1=-2$, and $|\omega-1|=2\sin(\pi/8)$. The sum has magnitude $1/\sin(\pi/8)=$ 2.61, which is neither 0 nor 4. The cancellation used $\omega^{N_j}=1$, and that is the grid condition.

## From the whole crystal to one cell

**Lecturer:** Now take any integrable function $F$ whose value picks up a phase from cell to cell,

$$F(\mathbf r+\mathbf R)=e^{i\mathbf Q\cdot\mathbf R}F(\mathbf r),$$

with $\mathbf Q$ on the grid. Split $B$ into cells and shift each one back to $C$:

$$\int_BF\,d^3r=\sum_{\mathbf R}\int_CF(\mathbf r+\mathbf R)\,d^3r=\Big(\sum_{\mathbf R}e^{i\mathbf Q\cdot\mathbf R}\Big)\int_CF\,d^3r .$$

With the lattice sum this becomes

$$\int_BF\,d^3r=N\sum_{\mathbf G}\delta_{\mathbf Q,\mathbf G}\int_CF\,d^3r. \tag{1}$$

**Student:** I object. If I slide the cell sideways, $\int_CF$ changes, because $F$ isn't periodic. How can a physical result depend on my choice of cell?

**Lecturer:** It doesn't. When $\mathbf Q=\mathbf G$, the phase is 1, so $F$ is lattice-periodic and every choice of cell gives the same integral. When $\mathbf Q$ is not a reciprocal lattice vector, the cell integral may depend on your choice, but its prefactor is zero.

## Orthonormality

**Lecturer:** Write the Bloch states as

$$\psi_{n\mathbf k}(\mathbf r)=\frac{1}{\sqrt N}\,e^{i\mathbf k\cdot\mathbf r}u_{n\mathbf k}(\mathbf r),\qquad u_{n\mathbf k}(\mathbf r+\mathbf R)=u_{n\mathbf k}(\mathbf r).$$

In the film, let $n$ label the bound states, which decay together with their derivatives for $|z|\to\infty$. The product $\psi^*_{n\mathbf k}\psi_{n'\mathbf k'}$ has $\mathbf Q=\mathbf k'-\mathbf k$, so equation (1) gives

$$\langle n\mathbf k|n'\mathbf k'\rangle=\sum_{\mathbf G}\delta_{\mathbf k'-\mathbf k,\mathbf G}\int_C e^{i\mathbf G\cdot\mathbf r}\,u^*_{n\mathbf k}u_{n'\mathbf k'}\,d^3r .$$

The $N$ from the lattice sum has cancelled the $1/N$ from the two normalisation factors. If both wavevectors belong to one zone, $\mathbf k'-\mathbf k=\mathbf G$ requires $\mathbf G=0$, and

$$\langle n\mathbf k|n'\mathbf k'\rangle=\delta_{\mathbf k\mathbf k'}\int_Cu^*_{n\mathbf k}u_{n'\mathbf k}\,d^3r. \tag{2}$$

**Student:** Then the lattice sum proves $\delta_{nn'}\delta_{\mathbf k\mathbf k'}$, and we're finished.

**Lecturer:** Look again at equation (2). Where did $\delta_{nn'}$ come from?

**Student:** It isn't there. There is still an integral over a cell.

**Lecturer:** Right. The lattice sum separates different $\mathbf k$; the separation of bands at one $\mathbf k$ needs the Hamiltonian. Insert the Bloch form into $H\psi=E\psi$ and cancel the exponential:

$$H_{\mathbf k}u_{n\mathbf k}=E_{n\mathbf k}u_{n\mathbf k},\qquad H_{\mathbf k}=\frac{\hbar^2}{2m}\mathbf D^2+U,\qquad \mathbf D=-i\nabla+\mathbf k .$$

For two lattice-periodic functions $f$ and $h$, the product rule gives

$$f^*(\mathbf D h)-(\mathbf D f)^*h=-i\nabla(f^*h).$$

Integrate over $C$. The right side turns into an integral over the faces of the cell. Opposite faces carry equal values of $f^*h$ and opposite normals, so they cancel. In the film the ends of the column contribute nothing, because the functions decay there. So each component of $\mathbf D$ can be moved from one factor to the other. Doing this twice shows that $\mathbf D^2$ is Hermitian on the cell, and the real $U$ is as well.

Now evaluate $\int_Cu^*_{n\mathbf k}H_{\mathbf k}u_{n'\mathbf k}\,d^3r$ by acting to the right and to the left. The energies are real, and the two results must agree:

$$(E_{n'\mathbf k}-E_{n\mathbf k})\int_Cu^*_{n\mathbf k}u_{n'\mathbf k}\,d^3r=0 .$$

Different energies therefore give orthogonal functions.

**Student:** And if two bands touch? Then the bracket is zero and you've learned nothing.

**Lecturer:** Then we choose. Any linear combination of degenerate functions at the same $\mathbf k$ is again an eigenfunction at that $\mathbf k$, so Gram–Schmidt yields an orthogonal set. Normalise with $\int_C|u_{n\mathbf k}|^2d^3r=1$, and equation (2) becomes

$$\boxed{\langle n\mathbf k|n'\mathbf k'\rangle=\delta_{nn'}\delta_{\mathbf k\mathbf k'}}\qquad(\mathbf k,\mathbf k'\text{ in one zone}).$$

## The selection rule

**Lecturer:** Next, a perturbation $W=e^{i\mathbf q\cdot\mathbf r}w(\mathbf r)$ with $w(\mathbf r+\mathbf R)=w(\mathbf r)$, $w$ bounded and $\mathbf q$ on the grid. The integrand of $\langle n'\mathbf k'|W|n\mathbf k\rangle$ is

$$\frac1N\,e^{i(\mathbf k+\mathbf q-\mathbf k')\cdot\mathbf r}\,u^*_{n'\mathbf k'}\,w\,u_{n\mathbf k},$$

which has $\mathbf Q=\mathbf k+\mathbf q-\mathbf k'$. Equation (1) gives at once

$$\boxed{\langle n'\mathbf k'|W|n\mathbf k\rangle=\sum_{\mathbf G}\delta_{\mathbf k',\,\mathbf k+\mathbf q-\mathbf G}\int_Cu^*_{n'\mathbf k'}\,e^{i\mathbf G\cdot\mathbf r}\,w\,u_{n\mathbf k}\,d^3r .}$$

**Student:** So from one $\mathbf k$ I can reach infinitely many $\mathbf k'$, one for each $\mathbf G$?

**Lecturer:** Not within one zone. All the vectors $\mathbf k+\mathbf q-\mathbf G$ differ by reciprocal lattice vectors, and the zone contains one of them. So $\mathbf k$ and $\mathbf q$ fix both $\mathbf k'$ and $\mathbf G$.

**Student:** And for that $\mathbf k'$ the matrix element is nonzero?

**Lecturer:** Translation symmetry permits it to be nonzero, and the cell integral decides whether it is. Put $\mathbf q=0$ and $w=1$: then $\mathbf k'=\mathbf k$ is permitted, but for $n'\ne n$ the integral is zero by orthonormality.

## Light on a film

**Student:** Light doesn't act as a function of position. It couples through the momentum operator. Does your rule survive?

**Lecturer:** Let's check. Use $d=2$, so $\mathbf k$, $\mathbf q$ and $\mathbf G$ lie in the film plane. Outside the film, the incoming light wave has an in-plane wavevector $\mathbf q$. Assume that the film responds linearly and in the same way in every surface cell. The response then commutes with lattice translations, so the full field keeps the phase factor $e^{i\mathbf q\cdot\mathbf R}$ of the incoming wave. The part of the vector potential that varies as $e^{-i\omega t}$, which raises the electron energy by $\hbar\omega$, is therefore

$$\mathbf A(\mathbf r)=e^{i\mathbf q\cdot\mathbf r}\mathbf a(\mathbf r),\qquad \mathbf a(\mathbf r+\mathbf R)=\mathbf a(\mathbf r).$$

Take a gauge in which the light has no scalar potential, and let $\mathbf a$ and its derivatives be bounded. For an electron of charge $-e$ the term linear in the field is $W=(e/2m)(\mathbf A\cdot\mathbf p+\mathbf p\cdot\mathbf A)$. Two product rules are needed:

$$\mathbf p\,(e^{i\mathbf k\cdot\mathbf r}u)=e^{i\mathbf k\cdot\mathbf r}(\mathbf p+\hbar\mathbf k)u,\qquad \nabla\cdot\mathbf A=e^{i\mathbf q\cdot\mathbf r}(\nabla\cdot\mathbf a+i\mathbf q\cdot\mathbf a).$$

Since $\mathbf p\cdot\mathbf A\,\psi=\mathbf A\cdot\mathbf p\,\psi-i\hbar(\nabla\cdot\mathbf A)\psi$, we get

$$W\psi_{n\mathbf k}=\frac{e^{i(\mathbf k+\mathbf q)\cdot\mathbf r}}{\sqrt N}\,v(\mathbf r),\qquad v=\frac{e}{2m}\big[2\mathbf a\cdot(\mathbf p+\hbar\mathbf k)+\hbar\mathbf q\cdot\mathbf a-i\hbar\nabla\cdot\mathbf a\big]u_{n\mathbf k}.$$

The function $v$ is lattice-periodic. It takes the place of $w\,u_{n\mathbf k}$, and the rule survives.

**Student:** The photoelectron isn't a Bloch state, though. It's a plane wave flying through vacuum.

**Lecturer:** Far away it is detected as one. Let $U$ vanish beyond a finite distance from the film, and let the detector select the wavevector $\mathbf K$, whose in-plane part $\mathbf K_\parallel$ is on the grid. The final state in the transition amplitude is the Lippmann–Schwinger state with incoming scattered waves,

$$\psi_f=\phi_{\mathbf K}+\lim_{\eta\to0^+}(E-H-i\eta)^{-1}U\phi_{\mathbf K},\qquad \phi_{\mathbf K}=e^{i\mathbf K\cdot\mathbf r},\qquad E=\frac{\hbar^2K^2}{2m}.$$

Let $T_{\mathbf R}$ shift a function: $T_{\mathbf R}f(\mathbf r)=f(\mathbf r+\mathbf R)$. It commutes with $U$ and with $H$, hence with the resolvent $(E-H-i\eta)^{-1}$. Acting on the plane wave, it gives the factor $e^{i\mathbf K_\parallel\cdot\mathbf R}$. Every term of $\psi_f$ inherits that factor:

$$\psi_f(\mathbf r+\mathbf R)=e^{i\mathbf K_\parallel\cdot\mathbf R}\psi_f(\mathbf r).$$

So $\psi_f$ is a Bloch function for in-plane translations, even though it is not periodic along $z$.

**Student:** It also isn't normalisable. Does equation (1) still apply?

**Lecturer:** Equation (1) needs an integrable product, not a normalised final state. The initial state is bound to the film and decays along $z$, and we take $\psi_f$ to be bounded, so the integral over the column converges. The integrand $\psi_f^*W\psi_{n\mathbf k}$ has $\mathbf Q=\mathbf k+\mathbf q-\mathbf K_\parallel$. The amplitude vanishes unless

$$\boxed{\mathbf K_\parallel=\mathbf k+\mathbf q-\mathbf G.}\tag{3}$$

**Student:** Earlier you said $\mathbf G$ was fixed. Now $\mathbf K_\parallel$ seems free to take many values.

**Lecturer:** Because $\mathbf K_\parallel$ is a true momentum divided by $\hbar$, and the detector does not fold it into a zone. Different $\mathbf G$ mean different emission directions. Going backwards, from a measured $\mathbf K_\parallel$ to $\mathbf k$ in the zone, the vector $\mathbf G$ is fixed again.

**Student:** Why is there no such rule for the component along $z$?

**Lecturer:** The derivation used translations under which $U$ is invariant. The film has none along $z$, so there is no lattice sum for that direction.

## One reading from a (111) face

**Lecturer:** Take a model film with the fcc structure listed for Cu by D. N. Blaschke, cut with (111) faces and keeping the in-plane periodicity of the bulk right up to both faces. I assume a cubic lattice constant $a=$ 0.36 nm and a work function $\Phi=$ 5 eV, so the numbers below belong to the model.

Two primitive translations in the (111) plane are $\tfrac a2(1,-1,0)$ and $\tfrac a2(0,1,-1)$. Each has length $s=a/\sqrt2$, and their scalar product is $-a^2/4=-s^2/2$, so they enclose 120°. The condition $\mathbf g_1\cdot\mathbf a_2=0$ puts $\mathbf g_1$ at 30° to $\mathbf a_1$, and $\mathbf g_1\cdot\mathbf a_1=2\pi$ then gives

$$g=|\mathbf g_1|=\frac{2\pi}{s\cos30^\circ}=\frac{4\pi}{\sqrt3\,s}=\frac{4\pi}{a}\sqrt{\frac23}.$$

For the model, $g=$ 28.50 nm$^{-1}$.

The exercise gives a photon energy $\hbar\omega=$ 50 eV and an initial state at $E_B=$ 0.4 eV below the Fermi level. Electrons are detected at $\theta=$ 50° from the normal, with $\mathbf K_\parallel$ along $+\mathbf g_1$. The light arrives at 45° from the normal, with its in-plane wavevector also along $+\mathbf g_1$.

**Student:** Energy first. The initial energy is $-(\Phi+E_B)$ relative to the vacuum, so the electron leaves with

$$E_{\rm kin}=\hbar\omega-\Phi-E_B .$$

That is 44.6 eV.

**Lecturer:** Good. The in-plane components along $\mathbf g_1$ are

$$K_\parallel=\frac{\sqrt{2mE_{\rm kin}}}{\hbar}\sin\theta,\qquad q=\frac{\omega}{c}\sin\alpha,$$

where $\alpha$ is the angle of incidence. They come to $K_\parallel=$ 26.21 nm$^{-1}$ and $q=$ 0.179 nm$^{-1}$.

**Student:** Then $k=K_\parallel-q$, which is 26.03 nm$^{-1}$.

**Lecturer:** That is larger than $g/2=$ 14.25 nm$^{-1}$, so it is closer to $\mathbf g_1$ than to the origin and lies outside the first zone. Use equation (3) with $\mathbf G=-\mathbf g_1$:

$$k=K_\parallel-q-g .$$

The result is $k=$ −2.47 nm$^{-1}$. The minus sign means that the initial wavevector points against the direction of emission.

**Student:** How do you know that this one is inside the first zone? The zone is a hexagon, and you've checked one direction.

**Lecturer:** The reciprocal basis vectors have equal length and enclose 60°, so $|l_1\mathbf g_1+l_2\mathbf g_2|^2=g^2(l_1^2+l_1l_2+l_2^2)$. The bracket is a positive integer unless $l_1=l_2=0$, so every nonzero $\mathbf G$ has length at least $g$. Since $|\mathbf k|<g/2$, we have $|\mathbf k-\mathbf G|\ge g-|\mathbf k|>|\mathbf k|$. The origin is the nearest reciprocal lattice point, which places $\mathbf k$ in the first zone.

**Student:** Could I have dropped the photon's momentum?

**Lecturer:** Here $q$ amounts to 7.3 percent of $|k|$. Dropping it would shift the assigned $k$ by that share.

**Student:** One last objection. These numbers aren't on your grid.

**Lecturer:** Let the film have an assumed 100000 cells along each basis vector. Grid points along $\mathbf g_1$ are $g/N_1$ apart, so rounding $K_\parallel$ and $q$ to the grid moves each by at most $g/(2N_1)$. It moves $k$ by at most $g/N_1=$ 2.85 × 10⁻⁴ nm$^{-1}$, which is less than a hundredth of $q$.

**Student:** Then the same initial state could also come out with $\mathbf G=0$.

**Lecturer:** Yes. Then $K_\parallel=k+q$ at the same kinetic energy, and $\sin\theta'=\hbar(k+q)/\sqrt{2mE_{\rm kin}}$ gives $\theta'=$ −3.84°, on the other side of the normal. One crystal momentum is thus permitted at both angles, and the two column integrals set the two amplitudes.